\section*{Special points for Brillouin-zone averages on a square lattice}

\section*{Problem}

A square lattice of constant $a$ has lattice vectors $\mathbf R=a(n_1,n_2)$ with integer $n_1,n_2$. Wave vectors are written $\mathbf k=(2\pi/a)(k_1,k_2)$ and quoted as $(k_1,k_2)$; with $x=2\pi k_1$, $y=2\pi k_2$ one has $\mathbf k\cdot\mathbf R=n_1x+n_2y$. A function $f(\mathbf k)$ has period 1 in $k_1$ and $k_2$, has an absolutely convergent Fourier series $f=\sum_{\mathbf R}f_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}$, and is invariant under the eight operations $T$ of the group $C_{4v}$, which send $(k_1,k_2)$ to $(\pm k_1,\pm k_2)$ and $(\pm k_2,\pm k_1)$. A star is the set of distinct images $T\mathbf R$ of a lattice vector $\mathbf R\neq0$; stars are numbered $m=1,2,\dots$ by increasing length (ties, which first occur for $(5,0)$ and $(4,3)$, in any order), $N_m$ is the number of members, and $A_m(\mathbf k)=\sum_{\mathbf R\in m}e^{i\mathbf k\cdot\mathbf R}$. Periodicity and symmetry map every $\mathbf k$ onto a point of the wedge $0\le k_2\le k_1\le\frac12$ with the same value of $f$.

\begin{enumerate}
\item[(a)] For points $\mathbf k_i$ with weights $w_i$, $\sum_iw_i=1$, express the error of $\sum_iw_if(\mathbf k_i)$ as an estimate of the zone average through the sums $S_m=\sum_iw_iA_m(\mathbf k_i)$. A star with $S_m\ne0$ is said to survive.
\item[(b)] Find every wedge point $\mathbf k_0$ with $A_1=A_2=0$, and its first surviving star.
\item[(c)] Evaluate $\frac18\sum_TA_m(\mathbf k+T\mathbf q)$. Choose $\mathbf q$ so that the points $\mathbf k_0+T\mathbf q$ remove the two shortest survivors of (b), reduce them to the wedge, and find the weights and the first surviving star.
\item[(d)] Give the complete error of both sets and state when they fail.
\item[(e)] Apply both sets to the lower band of
$H(\mathbf k)=\begin{pmatrix}\varepsilon&V\\V&E_d\end{pmatrix}$, $\varepsilon=-2t(\cos x+\cos y)$, with model parameters $t=1$~eV, $E_d=1$~eV, $V=2$~eV.
\end{enumerate}

\section*{Solution}

\subsection*{(a) Stars and the error}

Each $T$ is orthogonal, so $(T\mathbf k)\cdot\mathbf R=\mathbf k\cdot T^{-1}\mathbf R$. Substituting $\mathbf R=T\mathbf R'$,
\begin{equation}
f(T\mathbf k)=\sum_{\mathbf R}f_{\mathbf R}\,e^{i\mathbf k\cdot T^{-1}\mathbf R}=\sum_{\mathbf R'}f_{T\mathbf R'}\,e^{i\mathbf k\cdot\mathbf R'} .
\end{equation}
This equals $f(\mathbf k)$, and Fourier coefficients are unique, so $f_{T\mathbf R}=f_{\mathbf R}$: all members of star $m$ share one coefficient $f_m$. Absolute convergence allows the terms to be grouped, $f=f_0+\sum_mf_mA_m$. The zone average of $e^{i\mathbf k\cdot\mathbf R}$ is $\int_0^1e^{2\pi in_1k_1}dk_1\int_0^1e^{2\pi in_2k_2}dk_2$, which vanishes unless $n_1=n_2=0$. Hence the zone average of $f$ is $f_0$, and since the weights add to one,
\begin{equation}
\sum_iw_if(\mathbf k_i)-f_0=\sum_mf_mS_m .
\label{err}
\end{equation}
For smooth $f$ the coefficients fall off with $|\mathbf R|$, which is the reason for removing the shortest stars first.

A star is labelled by its member $(n,l)$ with $n\ge l\ge0$. Those with $n^2+l^2\le16$ are, in order, $(1,0)$, $(1,1)$, $(2,0)$, $(2,1)$, $(2,2)$, $(3,0)$, $(3,1)$, $(3,2)$, $(4,0)$, with $|\mathbf R|^2/a^2=1,2,4,5,8,9,10,13,16$. A star has $N_m=4$ if $l=0$ or $l=n$, and $N_m=8$ otherwise.

One counting fact yields all the formulas needed. Fix $\mathbf R$ in star $m$ and let $g$ be the number of operations $U$ with $U\mathbf R=\mathbf R$. If $T_0\mathbf R=\mathbf R'$, the operations sending $\mathbf R$ to $\mathbf R'$ are exactly the products $T_0U$, because $T\mathbf R=\mathbf R'$ means $T_0^{-1}T\mathbf R=\mathbf R$. Every member is therefore reached $g$ times, and $gN_m=8$. As $T$ runs over the group so does $T^{-1}$, and
\begin{equation}
\frac18\sum_Te^{i\mathbf k\cdot T^{-1}\mathbf R}=\frac18\cdot\frac{8}{N_m}A_m(\mathbf k)=\frac{A_m(\mathbf k)}{N_m}.
\label{count}
\end{equation}
The left side can be summed directly. The four images $(\pm n,\pm l)$ give $(e^{inx}+e^{-inx})(e^{ily}+e^{-ily})=4\cos nx\cos ly$, and the four images $(\pm l,\pm n)$ give $4\cos lx\cos ny$. Therefore
\begin{equation}
A_{(n,l)}=\frac{N_m}{2}\left(\cos nx\cos ly+\cos lx\cos ny\right),
\label{closed}
\end{equation}
in particular $A_{(n,0)}=2(\cos nx+\cos ny)$ and $A_{(n,n)}=4\cos nx\cos ny$.

\subsection*{(b) The single point}

With $u=\cos x$, $v=\cos y$ the conditions are $A_1=2(u+v)=0$ and $A_2=4uv=0$. The first gives $v=-u$, the second then $-4u^2=0$, so $u=v=0$. In the wedge $x$ and $y$ lie in $[0,\pi]$, where the cosine vanishes only at $\pi/2$. The unique solution is
\begin{equation}
\mathbf k_0=\left(\tfrac14,\tfrac14\right),\qquad w=1 .
\end{equation}
For the third star, $\cos2x=2u^2-1$ gives $A_3=2(2u^2-1+2v^2-1)=4(u^2+v^2)-4$. Also $A_1^2=4(u^2+v^2)+8uv=4(u^2+v^2)+2A_2$, so at every $\mathbf k$
\begin{equation}
A_3=A_1^2-2A_2-4 .
\label{id}
\end{equation}
Where $A_1=A_2=0$ this forces $A_3=-4$. The first survivor is the third star, $(2,0)$, with $S_3=-4$, and no single point can remove the first three stars together.

On the diagonal $x=y$ the two terms of (\ref{closed}) coincide, so at $\mathbf k_0$
\begin{equation}
\frac{A_m(\mathbf k_0)}{N_m}=\cos\frac{n\pi}{2}\cos\frac{l\pi}{2}.
\label{one}
\end{equation}
This is zero unless $n$ and $l$ are both even, and for $(n,l)=(2p_1,2p_2)$ it is $(-1)^{p_1+p_2}$. The survivors begin $(2,0)$, $(2,2)$, $(4,0)$ with $S=-4,+4,+4$. A nearest-neighbour band is proportional to $A_1$ and a diagonal-neighbour term to $A_2$, so $\mathbf k_0$ averages both exactly; at $\mathbf k_0$ a hop of two lattice constants along an axis has phase $e^{i\pi}=-1$ in all four directions, and nothing cancels.

\subsection*{(c) The Chadi--Cohen step}

Write out $A_m$, factor the exponential, and apply (\ref{count}) to $\mathbf q$; its right side is the same for every $\mathbf R$ of the star and leaves the sum:
\begin{align}
\frac18\sum_TA_m(\mathbf k+T\mathbf q)
&=\sum_{\mathbf R\in m}e^{i\mathbf k\cdot\mathbf R}\;\frac18\sum_Te^{i\mathbf q\cdot T^{-1}\mathbf R}\nonumber\\
&=\frac{A_m(\mathbf k)\,A_m(\mathbf q)}{N_m}.
\label{prod}
\end{align}
The eight points $\mathbf k+T\mathbf q$ with weight $\frac18$ remove every star that vanishes at $\mathbf k$ or at $\mathbf q$.

The two shortest survivors of $\mathbf k_0$ vanish at $\mathbf q=(q_1,q_2)$ if, with $x,y$ now referring to $\mathbf q$,
\begin{equation}
A_3=2(\cos2x+\cos2y)=0,\qquad A_5=4\cos2x\cos2y=0 .
\end{equation}
This is the system of (b) with doubled angles, so $\cos2x=\cos2y=0$. For $2x\in[0,2\pi]$ the zeros are $2x=\pi/2$ and $3\pi/2$, that is $q_j=\frac18$ or $\frac38$. The wedge solutions are $(\frac18,\frac18)$, $(\frac38,\frac18)$ and $(\frac38,\frac38)$.

Take $\mathbf q=(\frac18,\frac18)$. Its eight images are $(\pm\frac18,\pm\frac18)$, each twice, since exchanging equal components changes nothing. The points $\mathbf k_0+T\mathbf q=(\frac14\pm\frac18,\frac14\pm\frac18)$ are $(\frac18,\frac18)$, $(\frac38,\frac18)$, $(\frac18,\frac38)$ and $(\frac38,\frac38)$, each with weight $\frac28$. The mirror $k_1\leftrightarrow k_2$ leaves $f$ unchanged and maps $(\frac18,\frac38)$ onto $(\frac38,\frac18)$, so these two merge. The result is Cunningham's three-point set,
\begin{equation}
\left(\tfrac18,\tfrac18\right),\ w_1=\tfrac14;\qquad
\left(\tfrac38,\tfrac18\right),\ w_2=\tfrac12;\qquad
\left(\tfrac38,\tfrac38\right),\ w_3=\tfrac14 .
\end{equation}
The other choices of $\mathbf q$ give the same set. A component $\pm\frac38$ produces $\frac14+\frac38=\frac58$, equivalent to $-\frac38$ by periodicity and to $\frac38$ by reflection, and $\frac14-\frac38=-\frac18$, equivalent to $\frac18$. Each coordinate again takes the values $\frac18$ and $\frac38$ independently and equally often.

The weights also follow from the points alone. With $\cos\frac\pi4=-\cos\frac{3\pi}4=\frac{\sqrt2}2$, $A_1$ at the three points is $2\sqrt2,\,0,\,-2\sqrt2$ and $A_2$ is $2,-2,2$. Then $S_1=2\sqrt2(w_1-w_3)=0$ gives $w_1=w_3$, $S_2=2(w_1-w_2+w_3)=0$ gives $w_2=2w_1$, and $\sum_i w_i=4w_1=1$.

By (\ref{prod}), $S_m/N_m=[A_m(\mathbf k_0)/N_m][A_m(\mathbf q)/N_m]$, and both points lie on the diagonal:
\begin{equation}
\frac{S_m}{N_m}=\cos\frac{n\pi}2\cos\frac{l\pi}2\cos\frac{n\pi}4\cos\frac{l\pi}4 .
\label{three}
\end{equation}
The factor $\cos(n\pi/2)$ requires $n=2j$; then $\cos(n\pi/4)=\cos(j\pi/2)$ requires $j=2p_1$. For $n=4p_1$ the two factors give $\cos(2\pi p_1)\cos(\pi p_1)=(-1)^{p_1}$, and likewise for $l=4p_2$. None of stars 1 to 8 has both components divisible by 4. The first survivor is the ninth star, $(4,0)$, with $S_9=4\cdot(-4)/4=-4$. Identity (\ref{id}) with doubled angles reads $A_9=A_3^2-2A_5-4$, so every $\mathbf q$ with $A_3=A_5=0$ has $A_9=-4$: one Chadi--Cohen step from $\mathbf k_0$ cannot remove all three of $(2,0)$, $(2,2)$, $(4,0)$. This says nothing about three-point sets built in other ways. Point by point, from (\ref{closed}):

\begin{center}
\begin{tabular}{ccrrrrr}
$m$ & star & $\mathbf k_0$ & $(\frac18,\frac18)$ & $(\frac38,\frac18)$ & $(\frac38,\frac38)$ & $S_m$\\[3pt]
1&(1,0)&0&2.8284&0&$-2.8284$&0\\
2&(1,1)&0&2&$-2$&2&0\\
3&(2,0)&$-4$&0&0&0&0\\
4&(2,1)&0&0&0&0&0\\
5&(2,2)&4&0&0&0&0\\
6&(3,0)&0&$-2.8284$&0&2.8284&0\\
7&(3,1)&0&$-4$&4&$-4$&0\\
8&(3,2)&0&0&0&0&0\\
9&(4,0)&4&$-4$&$-4$&$-4$&$-4$
\end{tabular}
\end{center}
The middle columns are $A_m$ and the last is $S_m$ for the three-point set. Stars 3, 4, 5 and 8 vanish at each point separately; stars 1, 2, 6 and 7 cancel through the weights.

\subsection*{(d) Complete error and conditions}

A term $f_mS_m$ in (\ref{err}) is the sum of $f_{\mathbf R}S_m/N_m$ over the $N_m$ members. With (\ref{one}) and (\ref{three}), and $N=2$ for one point, $N=4$ for three,
\begin{align}
\sum_iw_if(\mathbf k_i)-f_0&=\sum_{(p_1,p_2)\ne(0,0)}(-1)^{p_1+p_2}f_{(Np_1,Np_2)}\nonumber\\
&=-4f_{(N,0)}+4f_{(N,N)}+4f_{(2N,0)}-8f_{(2N,N)}+\dots
\label{series}
\end{align}

A second route reaches the same formula. The shifted Monkhorst--Pack grid has coordinates $(j+\frac12)/N$, $j=0,\dots,N-1$, in each direction. For $N=2$ the values $\frac14,\frac34$ both reduce to $\frac14$, which is $\mathbf k_0$. For $N=4$ the values $\frac18,\frac38,\frac58,\frac78$ reduce to $\frac18,\frac38,\frac38,\frac18$; of the 16 points, $2\cdot2=4$ become $(\frac18,\frac18)$, 4 become $(\frac38,\frac38)$ and 8 become $(\frac38,\frac18)$, which are the weights found above. In one direction,
\begin{equation}
\frac1N\sum_{j=0}^{N-1}e^{2\pi in(j+1/2)/N}=e^{i\pi n/N}\,\frac1N\sum_{j=0}^{N-1}r^j,\qquad r=e^{2\pi in/N}.
\end{equation}
For $r\neq1$ the geometric sum is $(r^N-1)/(r-1)=0$ because $r^N=1$; for $n=Np$, $r=1$ and the expression is $e^{i\pi p}=(-1)^p$. The product of two directions gives (\ref{series}). The surviving vectors are those of an $N\times N$ supercell, and the shift imposes the phase $-1$ per supercell translation, an antiperiodic boundary condition. Without the shift the phase factor is absent: the $\Gamma$-centred $4\times4$ grid has the same survivors with plus signs, but its reduced coordinates $0,\frac14,\frac12$ form 6 wedge points instead of 3. A further step with $\mathbf q=(\frac1{16},\frac1{16})$ multiplies (\ref{three}) by $\cos(n\pi/8)\cos(l\pi/8)$, which for $n=4p$ is $\cos(p\pi/2)$ and removes odd $p$. This is the case $N=8$; its four reduced coordinates form 10 wedge points, and the first survivor is $(8,0)$.

The reduction of the 16-point grid to three wedge points needs all of $C_{4v}$. The function $\cos x$ averages to zero but is not symmetric under $x\leftrightarrow y$, and the three points give $\frac{\sqrt2}{2}(\frac14-\frac12-\frac14)=-0.3536$. Fourfold rotation alone is not enough for the three points either. The function $2\cos(2x+y)+2\cos(2y-x)$ averages to zero and is invariant under $(x,y)\to(-y,x)$, which exchanges its two terms. Its values at the three points are $2\cos\frac{3\pi}4+2\cos\frac\pi4=0$, $2\cos\frac{7\pi}4+2\cos\frac{\pi}4=2\sqrt2$ and $2\cos\frac{9\pi}4+2\cos\frac{3\pi}4=0$, so the weighted sum is $\sqrt2=1.4142$. The diagonal mirrors alone also fail: $\cos(x+y)$ averages to zero and is invariant under $(x,y)\to(y,x)$ and $(x,y)\to(-y,-x)$, but its values at the three points are $\cos\frac\pi2=0$, $\cos\pi=-1$ and $\cos\frac{3\pi}2=0$, with weighted sum $-\frac12$. The single point needs less symmetry. The four points of the $N=2$ grid are equivalent to $(\pm\frac14,\pm\frac14)$, and these are mapped onto one another by the fourfold rotation alone, or by the two mirrors $x\to-x$ and $y\to-y$ alone. With either symmetry $f(\mathbf k_0)$ equals the grid average and the first line of (\ref{series}) holds with $N=2$. The diagonal mirrors do not suffice for it, since $\cos(x+y)=-1$ at $\mathbf k_0$. The geometric-sum argument uses no point symmetry, so the first line of (\ref{series}) still holds for such functions on the unreduced 16-point grid. Absolute convergence is the other condition. It makes the series uniformly convergent and $f$ continuous, so it cannot hold for a discontinuous $f$, such as the zero-temperature occupation of a metal, which jumps at the Fermi line, or that occupation times a quantity that is nonzero there; the derivation of (\ref{series}) does not cover such $f$.

\subsection*{(e) Filled band of the two-band model}

The secular equation $(\varepsilon-E)(E_d-E)-V^2=0$ has the roots
\begin{equation}
E_\pm=\frac{\varepsilon+E_d}2\pm W,\qquad W=\sqrt{\tfrac14(\varepsilon-E_d)^2+V^2}.
\end{equation}
They depend on $\mathbf k$ only through $\varepsilon=-tA_1$, so they have full $C_{4v}$ symmetry, and $W\ge V>0$ keeps them smooth. The slope $dE_\pm/d\varepsilon=\frac12\pm(\varepsilon-E_d)/(4W)$ is positive because $|\varepsilon-E_d|/2<W$. With $\varepsilon$ between $-4t$ and $4t$, the top of the lower band is $2.5-\sqrt{2.25+4}=0$~eV and the bottom of the upper band is $-1.5+\sqrt{6.25+4}=1.7016$~eV. The gap is 1.7016~eV, and the zone average of $E_-$ is the energy of the filled band per cell and spin. Gauss--Legendre quadrature of the diagonalized $H$ gives $f_0=-1.771249$~eV.

At $\mathbf k_0$, $\varepsilon=0$ and $E_-=0.5-\sqrt{0.25+4}=-1.561553$~eV. The error is $-1.561553+1.771249=+0.209696$~eV, about 210~meV or 12\% of $|f_0|$. Its sign is fixed in this model: $d^2E_-/d\varepsilon^2=-1/(4W)+(\varepsilon-E_d)^2/(16W^3)=-V^2/(4W^3)<0$, so $E_-$ lies below its tangent at $\varepsilon=0$, and since $\varepsilon$ averages to zero, $f_0<E_-(\varepsilon=0)$. With $f_{(2,0)}=-0.04913365$~eV the first survivor contributes $-4f_{(2,0)}=0.196535$~eV. Adding $4f_{(2,2)}=4(0.0027356)=0.010942$~eV gives $0.207477$~eV, and the remaining $0.0022$~eV comes from longer survivors, $0.0014$~eV of it from $4f_{(4,0)}$.

At the three points $\varepsilon=-2.8284,\ 0,\ +2.8284$~eV, so
\begin{align*}
E_-(\tfrac18,\tfrac18)&=-0.9142-\sqrt{1.9142^2+4}=-3.6826\ \text{eV},\\
E_-(\tfrac38,\tfrac18)&=0.5-\sqrt{0.25+4}=-1.5616\ \text{eV},\\
E_-(\tfrac38,\tfrac38)&=1.9142-\sqrt{0.9142^2+4}=-0.2848\ \text{eV}.
\end{align*}
Six decimals are kept in the sum so that the small difference is resolved:
\begin{equation*}
\tfrac14(-3.682645)+\tfrac12(-1.561553)+\tfrac14(-0.284829)=-1.772645\ \text{eV}.
\end{equation*}
The error is $-1.772645+1.771249=-1.396\times10^{-3}$~eV, or $-1.396$~meV, 0.08\% of $|f_0|$. With $f_{(4,0)}=3.5345\times10^{-4}$~eV the first survivor gives $-1.4138\times10^{-3}$~eV; adding $4f_{(4,4)}=4(4.381\times10^{-6})$~eV gives $-1.3963\times10^{-3}$~eV, against $-1.3956\times10^{-3}$~eV for the full series. The $\Gamma$-centred grid has error $+1.431\times10^{-3}$~eV, of opposite sign because for these parameters the star $(4,0)$ dominates both errors and enters here as $+4f_{(4,0)}$, and similar in size with twice as many points. The 10-point error is $-2.85\times10^{-7}$~eV, of which $-4f_{(8,0)}$ supplies $-2.69\times10^{-7}$~eV.

The coefficients do not fall strictly with length: $f_{(3,1)}=1.76\times10^{-3}$~eV exceeds $f_{(3,0)}=1.51\times10^{-3}$~eV although its star is longer. Ordering by length is a guide. The first survivor dominates the error only when its coefficient is large compared with those of the next survivors, and this fails not only by accident but also when the coefficients decay slowly. In this model $W$ vanishes at the complex values $\varepsilon=E_d\pm2iV$, which approach the real axis as $V$ decreases. With $V=0.2$~eV and the same $t$ and $E_d$ the three-point error is $-2.6\times10^{-2}$~eV, of which $-4f_{(4,0)}$ gives $-1.2\times10^{-2}$~eV and $4f_{(4,4)}$ gives $-1.6\times10^{-2}$~eV, and the $\Gamma$-centred error, $-8.1\times10^{-3}$~eV, has the same sign. The accuracy found above belongs to the wide-gap case $V=2$~eV.

The numerical check asserts (\ref{closed}), (\ref{id}) and (\ref{prod}) against explicit sums of exponentials at random $\mathbf k$, the roots, weights, selection rules and grid equivalences, the agreement of the three errors with (\ref{series}), and the same rule for $\exp[z(\cos x+\cos y)]$, whose Fourier coefficients are products of modified Bessel functions $I_n(z)I_l(z)$.

\section*{Computed values}
\begin{verbatim}
k in units of 2 pi/a, R in units of a; star sums dimensionless
roots of A(1,0)=A(1,1)=0: (1/4,1/4)
roots of A(2,0)=A(2,2)=0: (1/8,1/8) (3/8,1/8) (3/8,3/8)
3-point set: (1/8,1/8) w=1/4, (3/8,1/8) w=1/2, (3/8,3/8) w=1/4
m star |R|^2 N_m | A(1/4,1/4) | A at the 3 points | S(3-point)
1 (1,0) 1 4 | 0.0 | 2.8284 0.0 -2.8284 | 0.0
2 (1,1) 2 4 | 0.0 | 2.0 -2.0 2.0 | 0.0
3 (2,0) 4 4 | -4.0 | 0.0 0.0 0.0 | 0.0
4 (2,1) 5 8 | 0.0 | 0.0 0.0 0.0 | 0.0
5 (2,2) 8 4 | 4.0 | 0.0 0.0 0.0 | 0.0
6 (3,0) 9 4 | 0.0 | -2.8284 0.0 2.8284 | 0.0
7 (3,1) 10 8 | 0.0 | -4.0 4.0 -4.0 | 0.0
8 (3,2) 13 8 | 0.0 | 0.0 0.0 0.0 | 0.0
9 (4,0) 16 4 | 4.0 | -4.0 -4.0 -4.0 | -4.0
1-point: 1 points, first surviving star (2,0), S = -4.0
3-point: 3 points, first surviving star (4,0), S = -4.0
10-point: 10 points, first surviving star (8,0), S = -4.0
Gamma 4x4: 6 points, first surviving star (4,0), S = 4.0
3-point sum of cos x (true average 0): -0.3536
3-point sum of 2cos(2x+y)+2cos(2y-x) (true average 0): 1.4142
model: t = 1.0 eV, Ed = 1.0 eV, V = 2.0 eV
lower band from -4.7016 to 0.0000 eV
upper band minimum 1.7016 eV, gap 1.7016 eV
k=(1/4,1/4): eps = 0.000000 eV, E- = -1.561553 eV
k=(1/8,1/8): eps = -2.828427 eV, E- = -3.682645 eV
k=(3/8,1/8): eps = 0.000000 eV, E- = -1.561553 eV
k=(3/8,3/8): eps = 2.828427 eV, E- = -0.284829 eV
zone average of E- (quadrature) = -1.77124927 eV
f(1,0) = -5.997651e-01 eV
f(1,1) = -1.019801e-01 eV
f(2,0) = -4.913365e-02 eV
f(2,1) = 6.026326e-03 eV
f(2,2) = 2.735558e-03 eV
f(3,0) = 1.507660e-03 eV
f(3,1) = 1.758271e-03 eV
f(3,2) = -5.829338e-04 eV
f(4,0) = 3.534495e-04 eV
f(4,4) = 4.380943e-06 eV
f(8,0) = 6.713868e-08 eV
1-point sum = -1.56155281 eV, error = 2.096965e-01 eV = 209.6965 meV
   -4 f(2,0) = 1.965346e-01 eV, adding +4 f(2,2): 2.074768e-01 eV, full series 2.096965e-01 eV
3-point sum = -1.77264485 eV, error = -1.395581e-03 eV = -1.3956 meV
   -4 f(4,0) = -1.413798e-03 eV, adding +4 f(4,4): -1.396274e-03 eV, full series -1.395581e-03 eV
10-point sum = -1.77124955 eV, error = -2.851297e-07 eV = -0.0003 meV
   -4 f(8,0) = -2.685547e-07 eV, adding +4 f(8,8): -2.851302e-07 eV, full series -2.851297e-07 eV
Gamma 4x4 error = 1.431128e-03 eV
\end{verbatim}
